# Why Small Solid Bridges Sharply Raise the Conductivity of Cracked Coatings: test program

```python
# Result under test: a circular solid bridge of radius a across a thin insulating
# crack in a solid of conductivity k has thermal conductance G = 2 k a.  With N
# bridges per area and solid layers of thickness L between cracks,
#     k_eff / k = x / (1 + x),   x = 2 N a L.
# w: crack opening; s: bridge pitch, N = 1/s^2; f = pi N a^2: bridged fraction.
# The finite-volume solver uses k = 1 and lengths in any one unit; it solves half
# a period of a round cell of radius b, from crack midplane to layer midplane.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import ellipkm1, spence

pi = np.pi


def graded(start, stop, count, stretch):
    u = np.linspace(0.0, 1.0, count + 1)
    return start + (stop - start) * np.expm1(stretch * u) / np.expm1(stretch)


def half_cell(a, b, half_layer, w, gap_ratio=1e-14, refine=1.0):
    """Heat flow / (k * temperature difference), in units of length."""
    n_in, n_out, n_neck = [int(refine * n) for n in (50, 90, 30)]
    r_edge = np.concatenate((graded(a, 0, n_in, 6)[::-1],
                             graded(a, b, n_out, 10)[1:]))
    z_edge = graded(w / 2, w / 2 + half_layer, n_out, 10)
    if w > 0:
        z_edge = np.concatenate((graded(w / 2, 0, n_neck, 5)[::-1], z_edge[1:]))
    r_mid = (r_edge[1:] + r_edge[:-1]) / 2
    z_mid = (z_edge[1:] + z_edge[:-1]) / 2
    dr, dz = np.diff(r_edge), np.diff(z_edge)
    area = pi * np.diff(r_edge**2)
    in_gap = (r_mid[:, None] > a) & (z_mid[None, :] < w / 2)
    cond = np.where(in_gap, gap_ratio, 1.0)
    half_r = dr[:, None] / (2 * cond)
    half_z = dz[None, :] / (2 * cond)
    link_r = 2 * pi * r_edge[1:-1, None] * dz / (half_r[1:] + half_r[:-1])
    link_z = area[:, None] / (half_z[:, 1:] + half_z[:, :-1])
    bottom = area * np.where(r_mid < a, 1.0, gap_ratio) / (dz[0] / 2)
    top = area / (dz[-1] / 2)
    index = np.arange(cond.size).reshape(cond.shape)
    diagonal = np.zeros(cond.shape)
    diagonal[1:] += link_r
    diagonal[:-1] += link_r
    diagonal[:, 1:] += link_z
    diagonal[:, :-1] += link_z
    diagonal[:, 0] += bottom
    diagonal[:, -1] += top
    first = np.concatenate((index[:-1].ravel(), index[:, :-1].ravel()))
    second = np.concatenate((index[1:].ravel(), index[:, 1:].ravel()))
    link = np.concatenate((link_r.ravel(), link_z.ravel()))
    rows = np.concatenate((index.ravel(), first, second))
    cols = np.concatenate((index.ravel(), second, first))
    values = np.concatenate((diagonal.ravel(), -link, -link))
    matrix = coo_matrix((values, (rows, cols))).tocsc()
    source = np.zeros(cond.shape)
    source[:, -1] = top
    temperature = spsolve(matrix, source.ravel()).reshape(cond.shape)
    return float(np.sum(bottom * temperature[:, 0]))


def crack_resistance(a, b, half_layer, w, refine=1.0):
    """k times the resistance added by one bridged crack in one cell."""
    total = 2 / half_cell(a, b, half_layer, w, refine=refine)
    return total - 2 * half_layer / (pi * b**2)


# Surface integral: the inverse-square-root flux must give a uniform disc
# temperature Q/(4 k a); here Q = k = a = 1.
def disc_temperature(r):
    def integrand(theta):
        source_r = np.sin(theta)
        m_complement = ((r - source_r) / (r + source_r))**2
        return (source_r / (2 * pi) * 4 * ellipkm1(m_complement)
                / (2 * pi * (r + source_r)))
    split = np.arcsin(r)
    return (quad(integrand, 0, split, epsabs=1e-10)[0]
            + quad(integrand, split, pi / 2, epsabs=1e-10)[0])


disc_values = np.array([disc_temperature(r) for r in (0.1, 0.5, 0.9)])
assert np.allclose(disc_values, 0.25, rtol=1e-5)

# Isolated bridges.  Tolerance covers the finite cell and the grid at the edge.
isolated_1 = 1 / crack_resistance(1.0, 200.0, 200.0, 0.0)
isolated_2 = 1 / crack_resistance(2.0, 200.0, 200.0, 0.0)
assert abs(isolated_1 / 2.0 - 1) < 0.015
assert abs(isolated_2 / isolated_1 - 2) < 0.04
neck_ratios = []
for opening in (0.2, 1.0, 5.0):
    solved = crack_resistance(1.0, 200.0, 200.0, opening)
    neck_ratios.append(solved / (0.5 + opening / pi))
assert all(0.99 < ratio < 1.05 for ratio in neck_ratios)

# Worked example, lengths in nm unless the name says otherwise.
k = 2.0
layer, opening, pitch, T = 2000.0, 20.0, 1000.0, 1273.0
radii = np.array([50.0, 100.0])
nm = 1e-9
b = pitch / np.sqrt(pi)
N = 1 / pitch**2
fraction = pi * N * radii**2
x = 2 * N * radii * layer
k_simple = k * x / (1 + x)
k_area = k * fraction
G_spread = 2 * k * radii * nm
G_neck = k * pi * radii**2 / opening * nm
h_bridge = G_spread / (pitch * nm)**2

# Free-molecular air: mean energy carried by an effusing molecule is 2 kB T in
# translation, plus kB T in rotation; vibration is left out.
translation = (quad(lambda v: v**5 * np.exp(-v**2), 0, np.inf)[0]
               / quad(lambda v: v**3 * np.exp(-v**2), 0, np.inf)[0])
assert abs(translation - 2) < 1e-8
mass = 29 * const.atomic_mass
collision_rate = const.atm / np.sqrt(2 * pi * mass * const.k * T)
h_gas = collision_rate * 3 * const.k
gas_diameter = 0.37e-9
gas_path = const.k * T / (np.sqrt(2) * pi * gas_diameter**2 * const.atm) / nm
gap_ratio = h_gas * opening * nm / k


def full_k(a, gap=1e-14, refine=1.0):
    conductance = half_cell(a, b, layer / 2, opening, gap, refine)
    return k * (layer + opening) * conductance / (2 * pi * b**2)


k_empty = np.array([full_k(a) for a in radii])
k_air = np.array([full_k(a, gap_ratio) for a in radii])
k_air_unbridged = (layer + opening) * nm / (layer * nm / k + 1 / h_gas)
k_air_simple = layer * nm / (layer * nm / k + 1 / (h_bridge + h_gas))
grid_change = abs(full_k(radii[1], refine=1.5) / k_empty[1] - 1)
assert grid_change < 0.005
# These tolerances cover the net effect on k_eff of the neglected neck and
# interaction, which partly cancel; either one alone can change k_eff by more.
assert np.all(abs(k_simple / k_empty - 1) < 0.15)
assert np.all(abs(k_air_simple / k_air - 1) < 0.15)
assert k_empty[1] - k_empty[0] > 5 * (k_area[1] - k_area[0])

thin = np.array([crack_resistance(a, b, layer / 2, 0.0) for a in radii])
thick = np.array([crack_resistance(a, b, layer / 2, opening) for a in radii])
thin_relative, thick_relative = 2 * radii * thin, 2 * radii * thick
assert np.all(thin_relative < 1) and np.all(thick > thin)

# Same bridged fraction, half the radius, four times as many bridges.
small_resistance = crack_resistance(radii[1] / 2, b / 2, layer / 2, 0.0)
split_gain = thin[1] * b**2 / (small_resistance * (b / 2)**2)
assert abs(split_gain - 2) < 0.03
x_split = 2 * (4 * N) * (radii[1] / 2) * layer
k_split = k * x_split / (1 + x_split)

# Ballistic phonons: compare hemispherical flux with diffusive conductivity.
heat_capacity, sound_speed = 3.0e6, 4000.0
flux_factor = quad(lambda c: c / 2, 0, 1)[0]
diffusion_factor = quad(lambda c: c**2 / 2, -1, 1)[0]
phonon_path = k / (heat_capacity * sound_speed * diffusion_factor) / nm
G_ballistic = (heat_capacity * sound_speed * flux_factor
               * pi * (radii * nm)**2)
ballistic = G_spread / G_ballistic
assert np.allclose(ballistic, 8 * phonon_path / (3 * pi * radii))

# Near-field radiation between polar solids, electrostatic limit, one oscillator.
eps_inf, w_to, w_lo, damping = 4.8, 350.0, 680.0, 60.0


def reflection(wavenumber):
    eps = eps_inf * (1 + (w_lo**2 - w_to**2)
                     / (w_to**2 - wavenumber**2 - 1j * damping * wavenumber))
    return (eps - 1) / (eps + 1)


def mode_sum(wavenumber):
    r = reflection(wavenumber)
    return 2 * r.imag / r.real * spence(1 - r**2).imag


for test_wavenumber in (300.0, 600.0):
    r = reflection(test_wavenumber)
    direct = quad(lambda u: u * 4 * r.imag**2 * np.exp(-u)
                  / abs(1 - r**2 * np.exp(-u))**2, 0, 50, limit=200)[0]
    assert abs(direct / mode_sum(test_wavenumber) - 1) < 1e-5
wavenumbers = np.linspace(20.0, 2000.0, 8001)
omega = 2 * pi * const.c * 100 * wavenumbers
y = const.hbar * omega / (const.k * T)
thermal = const.k * y**2 * np.exp(y) / np.expm1(y)**2
spectrum = thermal * mode_sum(wavenumbers) / (16 * pi**2 * (opening * nm)**2)
h_near = np.sum((spectrum[1:] + spectrum[:-1]) / 2 * np.diff(omega))
h_far = 4 * const.sigma * T**3

# Photon diffusion inside the solid, with a rough extinction coefficient.
refractive_index, extinction = 2.1, 3.0e4
photon_capacity = 16 * const.sigma * refractive_index**3 * T**3 / const.c
k_radiative = photon_capacity * const.c / refractive_index / (3 * extinction)


def show(label, value, unit="", digits=4):
    numbers = " ; ".join(f"{v:.{digits}g}" for v in np.atleast_1d(value))
    print(f"{label}: {numbers} {unit}".rstrip())


print("Pairs are: before ; after sintering")
show("solid conductivity k", k, "W/(m K)")
show("temperature", T, "K")
show("layer thickness L", layer, "nm")
show("crack opening w", opening, "nm")
show("bridge pitch s", pitch, "nm")
show("bridge radius a", radii, "nm")
show("bridged area fraction", 100 * fraction, "%")
show("disc temperature * k a/Q at r/a=0.1,0.5,0.9", disc_values, "", 6)
show("isolated bridge, solved G/(2ka)", isolated_1 / 2)
show("solved G ratio on doubling a", isolated_2 / isolated_1)
show("solved/neck-formula R at w/a=0.2,1,5", neck_ratios)
show("bridge conductance 2ka", G_spread * 1e9, "nW/K")
show("neck-only conductance", G_neck * 1e9, "nW/K")
show("equivalent column length pi a/2", pi * radii / 2, "nm")
show("bridge conductance per area", h_bridge / 1e3, "kW/(m2 K)")
show("x = 2NaL", x)
show("k_eff, simple law", k_simple, "W/(m K)")
show("simple-law rise factor", k_simple[1] / k_simple[0])
show("k_eff, area rule", k_area, "W/(m K)")
show("small-x gain 2L/(pi a)", 2 * layer / (pi * radii))
show("k_eff, solved, empty crack", k_empty, "W/(m K)")
show("solved rise factor, empty crack", k_empty[1] / k_empty[0])
show("solved rise, empty crack", k_empty[1] - k_empty[0], "W/(m K)")
show("area-rule rise", k_area[1] - k_area[0], "W/(m K)")
show("finer-grid change of k_eff", 100 * grid_change, "%", 2)
show("crack R*2ka, zero opening, with neighbours", thin_relative)
show("crack R*2ka, real opening, with neighbours", thick_relative)
show("lateral decay length s/(2 pi)", pitch / (2 * pi), "nm")
show("equal-area split, zero opening: solved conductance gain", split_gain)
show("equal-area split: simple-law k_eff", k_split, "W/(m K)")
show("initial slope limit L/w", layer / opening)
show("air mean free path (rough)", gas_path, "nm", 2)
show("air conductance per area", h_gas / 1e3, "kW/(m2 K)", 3)
show("k_eff in air, no bridges", k_air_unbridged, "W/(m K)")
show("k_eff in air, simple law", k_air_simple, "W/(m K)")
show("k_eff in air, solved", k_air, "W/(m K)")
show("solved rise factor in air", k_air[1] / k_air[0])
show("rough phonon heat capacity", heat_capacity / 1e6, "MJ/(m3 K)")
show("rough phonon speed", sound_speed, "m/s")
show("phonon mean free path (rough)", phonon_path, "nm", 2)
show("relative ballistic resistance, one mean free path", 100 * ballistic, "%", 2)
show("oscillator eps_inf (rough)", eps_inf)
show("oscillator TO, LO, damping (rough)", [w_to, w_lo, damping], "cm^-1")
show("near-field conductance (rough)", h_near / 1e3, "kW/(m2 K)", 2)
show("far-field black-body conductance", h_far / 1e3, "kW/(m2 K)", 3)
show("refractive index (rough)", refractive_index)
show("extinction coefficient (rough)", extinction / 1e3, "mm^-1")
show("radiative conductivity (rough)", k_radiative, "W/(m K)", 2)
print("no test failed")
```

Printed output:

```
Pairs are: before ; after sintering
solid conductivity k: 2 W/(m K)
temperature: 1273 K
layer thickness L: 2000 nm
crack opening w: 20 nm
bridge pitch s: 1000 nm
bridge radius a: 50 ; 100 nm
bridged area fraction: 0.7854 ; 3.142 %
disc temperature * k a/Q at r/a=0.1,0.5,0.9: 0.25 ; 0.25 ; 0.25
isolated bridge, solved G/(2ka): 1.005
solved G ratio on doubling a: 2.015
solved/neck-formula R at w/a=0.2,1,5: 1.025 ; 1.025 ; 1.01
bridge conductance 2ka: 200 ; 400 nW/K
neck-only conductance: 785.4 ; 3142 nW/K
equivalent column length pi a/2: 78.54 ; 157.1 nm
bridge conductance per area: 200 ; 400 kW/(m2 K)
x = 2NaL: 0.2 ; 0.4
k_eff, simple law: 0.3333 ; 0.5714 W/(m K)
simple-law rise factor: 1.714
k_eff, area rule: 0.01571 ; 0.06283 W/(m K)
small-x gain 2L/(pi a): 25.46 ; 12.73
k_eff, solved, empty crack: 0.2944 ; 0.6151 W/(m K)
solved rise factor, empty crack: 2.089
solved rise, empty crack: 0.3207 W/(m K)
area-rule rise: 0.04712 W/(m K)
finer-grid change of k_eff: 0.056 %
crack R*2ka, zero opening, with neighbours: 0.8769 ; 0.7535
crack R*2ka, real opening, with neighbours: 1.172 ; 0.9136
lateral decay length s/(2 pi): 159.2 nm
equal-area split, zero opening: solved conductance gain: 2
equal-area split: simple-law k_eff: 0.8889 W/(m K)
initial slope limit L/w: 100
air mean free path (rough): 2.9e+02 nm
air conductance per area: 57.6 kW/(m2 K)
k_eff in air, no bridges: 0.1099 W/(m K)
k_eff in air, simple law: 0.4096 ; 0.6278 W/(m K)
k_eff in air, solved: 0.3759 ; 0.671 W/(m K)
solved rise factor in air: 1.785
rough phonon heat capacity: 3 MJ/(m3 K)
rough phonon speed: 4000 m/s
phonon mean free path (rough): 0.5 nm
relative ballistic resistance, one mean free path: 0.85 ; 0.42 %
oscillator eps_inf (rough): 4.8
oscillator TO, LO, damping (rough): 350 ; 680 ; 60 cm^-1
near-field conductance (rough): 26 kW/(m2 K)
far-field black-body conductance: 0.468 kW/(m2 K)
refractive index (rough): 2.1
extinction coefficient (rough): 30 mm^-1
radiative conductivity (rough): 0.092 W/(m K)
no test failed
```
